# Lifetime crossover on dissociating iron-boron pairs in p-type silicon

## Result and conditions

In boron-doped silicon an iron atom may sit alone on an interstitial site (label \(i\)) or be bound to a boron acceptor in a pair (label \(B\)). Light or moderate heat can dissociate the pairs. The Shockley-Read-Hall (SRH) lifetimes before and after dissociation are equal at the excess carrier density

\[
\Delta_c=\frac{A_B-A_i}{s_i-s_B},
\tag{1}
\]

provided this is positive. For each centre \(X=i,B\),

\[
A_X=a_X(n_0+n_{1X})+b_X(p_0+p_{1X}),\qquad s_X=a_X+b_X,
\tag{2}
\]

with \(a_X=1/c_{pX}\) and \(b_X=1/c_{nX}\). Here \(c_{nX}\) and \(c_{pX}\) are the capture coefficients for electrons and holes (cross-section times thermal velocity), \(n_0\) and \(p_0\) are the equilibrium carrier densities, and \(n_{1X}\), \(p_{1X}\) are the carrier densities that would exist if the Fermi level lay at the defect level.

The total iron density \(N\) does not appear in (1). This holds in the dilute limit, where iron alters neither \(p_0\) nor the equality of excess electrons and holes. It also assumes a steady state, uniform non-degenerate carriers, one active level per centre, and no change in any other recombination channel. The two lifetimes are compared at the same excess density.

## The lifetime of one centre

Let \(f\) be the probability that the level holds an electron. Per centre, electrons are captured at the rate \(c_n n(1-f)\) and emitted at \(c_n n_1 f\). Holes are captured at \(c_p p f\) and emitted at \(c_p p_1(1-f)\). The emission coefficients follow from detailed balance: in equilibrium each carrier's capture and emission cancel separately,

\[
n_0(1-f_0)=n_1f_0,\qquad p_0f_0=p_1(1-f_0).
\tag{3}
\]

Multiplying these two equations and cancelling \(f_0(1-f_0)\) gives \(n_1p_1=n_0p_0\).

In an illuminated steady state, net electron capture equals net hole capture:

\[
c_n[n(1-f)-n_1f]=c_p[pf-p_1(1-f)].
\tag{4}
\]

Collecting the terms in \(f\) yields

\[
f=\frac{c_nn+c_pp_1}{D},\qquad 1-f=\frac{c_nn_1+c_pp}{D},
\tag{5}
\]

where \(D=c_n(n+n_1)+c_p(p+p_1)\). The recombination rate per volume is \(N\) times the left side of (4). Inserting (5),

\[
\begin{aligned}
U&=\frac{Nc_n}{D}\left[n(c_nn_1+c_pp)-n_1(c_nn+c_pp_1)\right]\\
&=\frac{Nc_nc_p(np-n_1p_1)}{D},
\end{aligned}
\tag{6}
\]

because the two terms \(c_nnn_1\) cancel. Dividing numerator and denominator by \(c_nc_p\), and replacing \(n_1p_1\) by \(n_0p_0\),

\[
U=\frac{N(np-n_0p_0)}{a(n+n_1)+b(p+p_1)}.
\tag{7}
\]

The hole coefficient thus multiplies the electron densities, and the electron coefficient the hole densities.

Now set \(n=n_0+\Delta\) and \(p=p_0+\Delta\). The numerator contains

\[
np-n_0p_0=\Delta(n_0+p_0+\Delta),
\tag{8}
\]

and the denominator is \(A+s\Delta\). Since \(\tau=\Delta/U\),

\[
\tau_X=\frac{A_X+s_X\Delta}{N(M+\Delta)},\qquad M=n_0+p_0.
\tag{9}
\]

This is the lifetime when all the iron is in form \(X\).

## Why the hole density stays the same

The subtraction of the two lifetimes needs the same \(p_0\) in both states. Dissociation releases a boron acceptor, which might seem to add a hole, but it also releases a positive iron ion.

Let \(N_A\) be the total boron density. The pair level considered here is an acceptor: the pair is neutral when the level is empty and negative when it is filled. With all iron paired, \(N_A-N\) boron ions remain free, and neutrality reads

\[
p-n=N_A-N+Nf_B.
\tag{10}
\]

Interstitial iron has a donor level: it is positive when empty and neutral when filled. After dissociation there are \(N_A\) negative boron ions and \(N(1-f_i)\) positive iron ions, so

\[
p-n=N_A-N(1-f_i)=N_A-N+Nf_i.
\tag{11}
\]

The two conditions differ only through the occupancies. In equilibrium, (3) gives \(f_{i0}=p_{1i}/(p_0+p_{1i})\), which is small when the Fermi level lies well below the iron level. The pair level, high in the gap, is emptier still.

Under illumination, subtracting the equilibrium form of (10) or (11) gives

\[
\Delta p-\Delta n=N(f-f_0).
\tag{12}
\]

The magnitude of the right side cannot exceed \(N\). Hence \(N\ll\Delta\) suffices for \(\Delta p=\Delta n\), and \(N\ll N_A\) for \(p_0\) to be set by the doping alone.

## The crossing

With common \(n_0\), \(p_0\) and \(\Delta\), both lifetimes in (9) have the same denominator. Their difference is

\[
\begin{aligned}
\tau_i-\tau_B&=\frac{A_i-A_B+(s_i-s_B)\Delta}{N(M+\Delta)}\\
&=\frac{S(\Delta-\Delta_c)}{N(M+\Delta)},\qquad S=s_i-s_B.
\end{aligned}
\tag{13}
\]

The second line uses \(A_i-A_B=-S\Delta_c\), which is (1). The iron density scales the difference but does not move its zero. For \(S\ne0\) the numerator is linear in \(\Delta\), so there is at most one positive crossing. If \(S>0\), dissociation shortens the lifetime below \(\Delta_c\) and lengthens it above.

The existence condition can be read from the two ends of the injection range:

\[
\frac{\tau_i}{\tau_B}\to\frac{A_i}{A_B}\quad(\Delta\to0),\qquad
\frac{\tau_i}{\tau_B}\to\frac{s_i}{s_B}\quad(\Delta\to\infty).
\tag{14}
\]

A positive crossing exists when one of these ratios is below one and the other above. Interstitial iron must be the stronger recombination centre at one end and the weaker at the other.

Multiplying all four capture coefficients by one factor divides every \(A_X\) and \(s_X\) by that factor and leaves (1) unchanged. The crossing therefore depends on ratios of capture coefficients, whereas the lifetime depends on their absolute size.

The lifetime at the crossing does depend on \(N\). Substituting (1) into the numerator of \(\tau_i\),

\[
A_i+s_i\Delta_c=\frac{A_i(s_i-s_B)+s_i(A_B-A_i)}{s_i-s_B}
=\frac{s_iA_B-s_BA_i}{S},
\tag{15}
\]

and therefore

\[
\tau_c=\frac{s_iA_B-s_BA_i}{NS(M+\Delta_c)}.
\tag{16}
\]

The generation rate that maintains the crossing density is \(\Delta_c/\tau_c\) when SRH recombination acts alone. It is proportional to \(N\). Among dilute samples of the same doping and temperature, a fixed excess density marks the crossing; a fixed light intensity does not.

## Partial dissociation and other channels

Let a fraction \(\phi\) of the iron be paired. In the dilute limit the rates of the two centres add. With a further rate \(R\), which may depend on \(\Delta\),

\[
\frac1\tau=\frac{\phi}{\tau_B}+\frac{1-\phi}{\tau_i}+R.
\tag{17}
\]

Suppose that \(\phi\) changes from \(\phi_1\) to \(\phi_2\) while \(R\) stays the same function of \(\Delta\). Then

\[
\frac1{\tau_{\rm after}}-\frac1{\tau_{\rm before}}
=(\phi_1-\phi_2)\left(\frac1{\tau_i}-\frac1{\tau_B}\right).
\tag{18}
\]

The right side vanishes at the same \(\Delta_c\). Incomplete pairing, incomplete dissociation and an unchanged background alter the size of the effect, but not the position of its zero.

The case is different if dissociation is accompanied by an additional rate \(\delta R\). To isolate \(N\), define \(\kappa_X=N\tau_X\), which is independent of \(N\) by (9). For complete dissociation, equal total rates require

\[
N\left(\frac1{\kappa_B}-\frac1{\kappa_i}\right)=\delta R.
\tag{19}
\]

By (13), the bracket equals \(S(\Delta-\Delta_c)/[(M+\Delta)\kappa_i\kappa_B]\). For a small shift, evaluate all factors except \(\Delta-\Delta_c\) at the original crossing, where \(\kappa_i=\kappa_B=N\tau_c\equiv\kappa_c\):

\[
\Delta-\Delta_c\simeq\frac{\delta R\,(M+\Delta_c)\kappa_c^2}{NS}.
\tag{20}
\]

The apparent crossing now depends on iron density, and the shift grows as \(N\) falls. For constant \(\delta R>0\) there may be no crossing at all: the bracket in (19) is bounded, so a sufficiently small \(N\) cannot balance the added rate. For somewhat larger \(N\) the curves can cross twice, because the bracket may rise to a maximum and then fall as \(\Delta\) increases.

## Reduction for iron in silicon

The interstitial level lies in the lower half of the gap, so \(n_{1i}\) is small. The pair level lies near the conduction band, so \(p_{1B}\) is small and \(n_{1B}\) is large. Dropping \(n_0\), \(n_{1i}\), \(p_{1B}\), and \(p_{1i}\) beside \(p_0\), (1) becomes

\[
\Delta_c\simeq\frac{a_Bn_{1B}}{S}+\frac{(b_B-b_i)p_0}{S}.
\tag{21}
\]

The first term comes from electrons that the pair captures and re-emits before a hole arrives. This emission weakens the pair as a recombination centre at low injection. The second term reflects the difference in electron capture and rises linearly with doping.

The terms are equal at \(p_0=a_Bn_{1B}/(b_B-b_i)\), if \(b_B>b_i\). Well below this doping the crossing is nearly constant; well above it, (21) would make the crossing proportional to doping, subject to the single-level assumption.

## Worked example

Take a boron-doped wafer at 300 K with \(p_0=1.0\times10^{16}\) cm\(^{-3}\) and \(N=1.0\times10^{11}\) cm\(^{-3}\). The iron level is placed at \(E_v+0.38\) eV and the pair level at \(E_c-0.23\) eV. These levels and the following coefficients are illustrative. The pair's electron coefficient corresponds to a cross-section of \(3\times10^{-14}\) cm², about ten times the few \(10^{-15}\) cm² usually reported for this level; the effect of the smaller value is given below.

| Centre | \(c_n\) (cm³/s) | \(c_p\) (cm³/s) |
|---|---:|---:|
| Interstitial | \(1.00\times10^{-6}\) | \(1.12\times10^{-9}\) |
| Pair | \(6.00\times10^{-7}\) | \(3.20\times10^{-8}\) |

Their reciprocals, in s cm\(^{-3}\), are \(a_i=8.929\times10^8\), \(b_i=1.000\times10^6\), \(a_B=3.125\times10^7\) and \(b_B=1.667\times10^6\). Thus \(S=8.609\times10^8\) s cm\(^{-3}\). With \(n_{1B}=3.913\times10^{15}\) cm\(^{-3}\), the two terms of (21) are

\[
\frac{(3.125\times10^7)(3.913\times10^{15})}{8.609\times10^8}
=1.420\times10^{14}\ {\rm cm^{-3}},
\tag{22}
\]

\[
\frac{(0.6667\times10^6)(1.0\times10^{16})}{8.609\times10^8}
=7.74\times10^{12}\ {\rm cm^{-3}}.
\tag{23}
\]

Their sum is \(\Delta_c=1.50\times10^{14}\) cm\(^{-3}\), or \(1.50\times10^{20}\) m\(^{-3}\). The full formula agrees to the digits shown. With these coefficients about 95% of the value comes from electron emission by the pair. This share depends strongly on \(c_{nB}\): with \(6\times10^{-8}\) cm³/s the crossing is \(3.30\times10^{14}\) cm\(^{-3}\), and emission supplies only 44% of it.

The common SRH lifetime is 142 µs. On either side of the crossing the lifetimes are:

| \(\Delta\) (cm⁻³) | Paired (µs) | Dissociated (µs) |
|---|---:|---:|
| \(10^{13}\) | 139 | 18.9 |
| \(10^{14}\) | 141 | 98.4 |
| \(10^{15}\) | 156 | 822 |

The paired lifetime changes little over this range, while the interstitial lifetime rises steeply. At low injection an interstitial captures electrons readily and finds abundant holes. As \(\Delta\) rises, its slow hole capture becomes limiting: the term \(a_i\Delta\) overtakes \(b_ip_0\) in the numerator of (9).

An independent numerical solution of occupancy and charge neutrality, without the dilute approximation, tests the role of \(N\). At fixed \(N_A=10^{16}\) cm\(^{-3}\), with lifetimes defined by excess electrons, raising \(N\) from \(10^{10}\) to \(10^{13}\) cm\(^{-3}\) moves the crossing from \(1.4977\times10^{14}\) to \(1.4990\times10^{14}\) cm\(^{-3}\), less than 0.1%. The common lifetime falls from 1418 to 1.42 µs. The extra digits serve to expose the small shift; the material parameters do not justify them as a prediction.

The smallness of the shift has a simple reason. At fixed \(\Delta n\), trapped charge enters (7) through the total hole density, which is close to \(N_A\), so its relative effect there is of order \(N/N_A\). For \(N=10^{12}\) cm\(^{-3}\), dissociation changes the equilibrium hole density by only \(1.3\times10^9\) cm\(^{-3}\), as the occupancy argument after (11) requires.

The same numerical method, for a paired fraction falling from 90% to 30% with a constant 200 µs background, again gives \(1.50\times10^{14}\) cm\(^{-3}\). Adding a 1000 µs channel after complete dissociation instead raises the crossing by 18.6% at \(N=10^{11}\) cm\(^{-3}\), and by 1.6% at \(10^{12}\) cm\(^{-3}\). For the first case, (20) gives

\[
\frac{(10^3)(1.015\times10^{16})(1.418\times10^7)^2}
{(10^{11})(8.609\times10^8)}
\simeq2.4\times10^{13}\ {\rm cm^{-3}},
\tag{24}
\]

or 16% of \(\Delta_c\). The remaining difference from 18.6% is the error of linearization.

A crossing is not guaranteed for other centres. Move the pair level to \(E_c-0.45\) eV and triple its electron capture coefficient, leaving the rest unchanged. Formula (1) then gives \(-5.1\times10^{12}\) cm\(^{-3}\), which is not a physical excess density. This hypothetical pair recombines faster than interstitial iron at both ends of the range, so by (14) the curves do not cross.

## Doping, temperature and real wafers

Changing the doping from \(10^{15}\) to \(10^{17}\) cm\(^{-3}\) at 300 K raises \(\Delta_c\) from \(1.43\times10^{14}\) to \(2.19\times10^{14}\) cm\(^{-3}\). With the example's coefficients, a hundredfold change in doping thus produces about a 1.5-fold change in the crossing. This weak dependence arises because \(b_B-b_i\) is small here. With \(c_{nB}=6\times10^{-8}\) cm³/s the crossing rises from \(1.63\times10^{14}\) to \(2.00\times10^{15}\) cm\(^{-3}\) over the same range, a 12-fold change. The pair's second level, discussed at the end, can change this ratio considerably.

Temperature acts through the emission term. Since \(n_{1B}=N_c\exp(-E_B/kT)\), where \(E_B\) is the depth below the conduction band and \(N_c\propto T^{3/2}\),

\[
\frac{d\ln n_{1B}}{dT}=\frac{3}{2T}+\frac{E_B}{kT^2}.
\tag{25}
\]

This is about 3.5% per kelvin here. Heating to 310 K, with capture coefficients and band gap held fixed, raises the crossing by 38%, or by 18% with \(c_{nB}=6\times10^{-8}\) cm³/s, where emission supplies less of the total. The level energy is equally important: depths of 0.21 and 0.25 eV give \(3.2\times10^{14}\) and \(7.3\times10^{13}\) cm\(^{-3}\). A factor of two in level degeneracy, absorbed into \(n_{1B}\), is equivalent to \(kT\ln2\approx0.018\) eV and has a similar effect.

The doping and the 160 µm thickness used below are roughly typical of p-type silicon solar-cell wafers. At this doping the two values of \(c_{nB}\) considered give crossings of \(1.5\times10^{14}\) and \(3.3\times10^{14}\) cm\(^{-3}\), so the model fixes the crossing of a real wafer only as well as the capture coefficients are known. The assumption of unchanged background recombination can fail: in oxygen-containing, boron-doped wafers, light used to split the pairs can also activate boron-oxygen defects. The added 1000 µs channel illustrates the possible displacement, 18.6% for the example's iron density; it is an assumed strength, not a measured one. Using the crossing to identify iron therefore requires controlled temperature and a check that the background has not changed.

Several other effects are smaller for these inputs:

- **Trapped charge.** A conductance measurement weights excess electrons and holes by their mobilities, here 1200 and 430 cm²/Vs. At \(N=10^{13}\) cm\(^{-3}\) the crossing then differs from (1) by less than 0.01%. This is a near cancellation particular to these inputs: the weighting of the trapped charge offsets the shift of nearly 0.1% found above for lifetimes defined by excess electrons. The shift depends on doping as well: with the same mobilities and iron density, it is about +0.7% at a doping of \(10^{15}\) cm\(^{-3}\) and −0.4% at \(10^{17}\) cm\(^{-3}\).
- **Non-uniform carriers.** For front generation, ideal surfaces and the same depth profile before and after dissociation, the mean density at the crossing shifts by about 0.02% at \(N=10^{12}\) cm\(^{-3}\), although the front density is 1.3 times the back density. At \(10^{11}\) cm\(^{-3}\) the shift is below the printed resolution. If each state takes its own steady diffusion profile, the shift is −0.04% at \(10^{12}\) cm\(^{-3}\) but −7% at \(10^{13}\) cm\(^{-3}\), where the diffusion length is shorter than the wafer thickness and the effect is no longer small.
- **Hole degeneracy.** At a given Fermi level, the leading correction to the hole density is about 0.01%.

The pair also has a donor level, placed roughly at \(E_v+0.10\) eV. An equilibrium estimate without degeneracy factors makes 1.5% of the pairs positive at the example's doping. That fraction grows with doping. Recombination through this second level is not included in (1), and its effect on \(\Delta_c\) can far exceed 1.5%, even at the example's doping. With the example's doping and coefficients a neutral pair re-emits most of the electrons it captures, whereas an electron captured by a positive pair is seldom re-emitted to the conduction band. Suppose that positive pairs capture electrons with the same coefficient as neutral pairs, \(6\times10^{-7}\) cm³/s, and that the donor level has the hole coefficient \(3.2\times10^{-8}\) cm³/s. Solving for all three charge states then lowers the example's crossing by 11%. An electron coefficient five times larger lowers it by 42%. Lighter doping does not remove the effect: under the same two assumptions the crossing falls by 11% and 37% at \(10^{15}\) cm\(^{-3}\), and by 14% and 78% at \(10^{17}\) cm\(^{-3}\). Fewer pairs are positive at low doping, but a neutral pair is then also less likely to capture a hole before it re-emits its electron. These coefficients are assumed, so the numbers show the sensitivity of the single-level result, not a correction to it. The remaining values are listed in the numerical output.

## Calculated quantities

```
Temperature 300 K, kT 0.02585 eV, gap 1.12 eV
Nc 2.86e+19, Nv 3.10e+19 cm^-3
Velocities: electron 2.0e+07, hole 1.6e+07 cm/s
Doping 1.0e+16, iron 1.0e+11 cm^-3
Fe_i level Ev+0.38 eV; FeB level Ec-0.23 eV
Fe_i sigma_n 5.0e-14, sigma_p 7.0e-17 cm^2
Fe_i c_n 1.000e-06, c_p 1.120e-09 cm^3/s
Fe_i a 8.9286e+08, b 1.0000e+06 s/cm^3
Fe_i n1 1.059e+07, p1 1.281e+13 cm^-3
FeB sigma_n 3.0e-14, sigma_p 2.0e-15 cm^2
FeB c_n 6.000e-07, c_p 3.200e-08 cm^3/s
FeB a 3.1250e+07, b 1.6667e+06 s/cm^3
FeB n1 3.913e+15, p1 3.468e+04 cm^-3
n0 1.357e+04 cm^-3; S 8.6094e+08 s/cm^3
Pair-emission part of crossover 1.4204e+14 cm^-3
Doping part of crossover 7.7435e+12 cm^-3
Crossover, reduced form 1.4978e+14 cm^-3
Crossover, full formula 1.4977e+14 cm^-3
Common SRH lifetime at crossover 141.76 us
Excess 1e+13 cm^-3: paired 139.15, dissociated 18.93 us
Excess 1e+14 cm^-3: paired 140.84, dissociated 98.41 us
Excess 1e+15 cm^-3: paired 156.25, dissociated 821.70 us
Numeric, iron 1e+10 cm^-3: crossover 1.4977e+14 cm^-3, lifetime 1417.622 us
Numeric, iron 1e+11 cm^-3: crossover 1.4977e+14 cm^-3, lifetime 141.763 us
Numeric, iron 1e+12 cm^-3: crossover 1.4978e+14 cm^-3, lifetime 14.177 us
Numeric, iron 1e+13 cm^-3: crossover 1.4990e+14 cm^-3, lifetime 1.419 us
Doping 1e+15 cm^-3: crossover 1.4280e+14 cm^-3
Doping 1e+16 cm^-3: crossover 1.4977e+14 cm^-3
Doping 1e+17 cm^-3: crossover 2.1946e+14 cm^-3
Paired 90% to 30%, 200 us background: 1.4977e+14 cm^-3
Hole change on dissociation, iron 1e12: 1.280e+09 cm^-3
Hypothetical pair (Ec-0.45 eV, c_n x3): formula -5.142e+12 cm^-3
Added 1000 us channel, iron 1e+11 cm^-3: 1.7767e+14 cm^-3, shift 18.63 %
Added 1000 us channel, iron 1e+12 cm^-3: 1.5219e+14 cm^-3, shift 1.61 %
Mobilities: electron 1200, hole 430 cm^2/Vs
Trapped charge, iron 1e+11 cm^-3: shift -0.0000 %
Trapped charge, iron 1e+13 cm^-3: shift -0.0065 %
Wafer thickness 160 um
Profile, iron 1e+11 cm^-3: L 663 um, front/back 1.029, shift 0.000 %
Profile, iron 1e+12 cm^-3: L 210 um, front/back 1.305, shift -0.023 %
At 310 K: 2.0652e+14 cm^-3, shift 37.9 %
FeB level Ec-0.21 eV: crossover 3.1562e+14 cm^-3
FeB level Ec-0.25 eV: crossover 7.3257e+13 cm^-3
FeB donor level Ev+0.10 eV: positive pairs 1.52 %
Hole degeneracy correction 0.0114 %
```
